# How Often a Carbon Vacancy Has One Silicon-29 Neighbour: verification in Python

```python
"""
Result under test: a carbon vacancy in SiC has four nearest Si sites. If each
holds silicon-29 independently with probability p, the fraction of vacancies
with exactly one magnetic nearest neighbour is P1 = 4 p (1-p)^3.
Symbols: p = silicon-29 atomic fraction, q = 1-p, Pk = fraction with k magnetic
neighbours, A = isotropic hyperfine coupling, nu = electron resonance frequency,
c = carbon-13 atomic fraction. Spin energies are in MHz (energy / h).
"""
import itertools
from math import comb
import numpy as np
from scipy import constants as const

p = 0.047
q = 1 - p
c = 0.011
vacancy_density = 1e15       # cm^-3
A = 140.0                    # MHz
nu = 9500.0                  # MHz
nuclear_zeeman = 2.9         # MHz, rough size for silicon-29 at this field
phonon_eV = 0.10
T_exchange = 1500.0          # K
T_measure = 300.0            # K


def one_magnetic(x):
    return 4 * x * (1 - x)**3


# Explicit sum over the 16 isotope patterns; site 0 is called axial.
pattern_sum = np.zeros(5)
axial_single = basal_single = 0.0
for pattern in itertools.product((0, 1), repeat=4):
    weight = np.prod([p if magnetic else q for magnetic in pattern])
    pattern_sum[sum(pattern)] += weight
    if sum(pattern) == 1:
        if pattern[0]:
            axial_single += weight
        else:
            basal_single += weight
P = np.array([comb(4, k) * p**k * q**(4 - k) for k in range(5)])
P1 = one_magnetic(p)
assert np.allclose(pattern_sum, P, atol=1e-14)
assert abs(pattern_sum[1] - P1) < 1e-14
assert abs(pattern_sum.sum() - 1) < 1e-14
assert abs(np.arange(5) @ pattern_sum - 4 * p) < 1e-14
assert abs(pattern_sum[1:].sum() - (1 - q**4)) < 1e-14
assert abs(basal_single / axial_single - 3) < 1e-12
assert round(100 * pattern_sum[1]) == 16

# Neighbour shells from zinc-blende geometry, lengths in quarter cell edges.
primitive = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
cells = np.array(list(itertools.product(range(-2, 3), repeat=3)))
carbon_d2 = np.sum((cells @ primitive)**2, axis=1)
silicon_d2 = np.sum((cells @ primitive + 1)**2, axis=1)
si_shifts = cells[silicon_d2 == silicon_d2.min()]
c_shifts = cells[carbon_d2 == carbon_d2[carbon_d2 > 0].min()]
assert len(si_shifts) == 4 and len(c_shifts) == 12

# Random crystal with fixed isotope totals; every carbon site is inspected.
rng = np.random.default_rng(12345)
side = 100


def random_isotopes(fraction):
    sites = np.zeros(side**3, dtype=np.int8)
    sites[:round(fraction * side**3)] = 1
    rng.shuffle(sites)
    return sites.reshape(side, side, side)


def count_neighbours(sites, shifts):
    total = np.zeros_like(sites)
    for shift in shifts:
        total += np.roll(sites, tuple(int(-s) for s in shift), axis=(0, 1, 2))
    return total


si_count = count_neighbours(random_isotopes(p), si_shifts)
c_count = count_neighbours(random_isotopes(c), c_shifts)
crystal_P1 = np.mean(si_count == 1)
crystal_clean = np.mean((si_count == 1) & (c_count == 0))
no_carbon13 = (1 - c)**12
# Sampling error is below 0.0004 for a million sites.
assert abs(crystal_P1 - P1) < 0.002
assert abs(crystal_clean - P1 * no_carbon13) < 0.002

# Spectrum from diagonalization of one electron spin and k nuclear spins.
sx = np.array([[0, 1], [1, 0]], dtype=complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)


def spin_operator(single, position, number):
    result = np.eye(1, dtype=complex)
    for j in range(number):
        result = np.kron(result, single if j == position else np.eye(2))
    return result


def transitions(k):
    n = k + 1
    electron = [spin_operator(s, 0, n) for s in (sx, sy, sz)]
    H = nu * electron[2]
    for j in range(1, n):
        nucleus = [spin_operator(s, j, n) for s in (sx, sy, sz)]
        H = H + nuclear_zeeman * nucleus[2]
        H = H + A * sum(e @ i for e, i in zip(electron, nucleus))
    energy, states = np.linalg.eigh(H)
    raising = states.conj().T @ (electron[0] + 1j * electron[1]) @ states
    offset = energy[:, None] - energy[None, :] - nu
    return offset.ravel(), (np.abs(raising)**2).ravel() / 2**k


spectrum = np.zeros(9)       # line offsets -4..4 in units of A/2
for k in range(5):
    offset, strength = transitions(k)
    line = np.rint(offset / (A / 2)).astype(int)
    for m in range(-4, 5):
        spectrum[m + 4] += pattern_sum[k] * strength[line == m].sum()
centre = q**4 + 3 * p**2 * q**2 + 3 * p**4 / 8
satellite = 2 * p * q**3 + 1.5 * p**3 * q
polynomial = np.array([1.0])
for _ in range(4):
    polynomial = np.convolve(polynomial, [p / 2, q, p / 2])
# State mixing weakens the lines of a single magnetic neighbour by a relative
# amount of about (A/(2 nu))^2, or 5e-5.
assert np.allclose(spectrum, polynomial, atol=2e-4)
assert abs(spectrum[4] - centre) < 2e-4
assert abs(spectrum[3] - satellite) < 2e-4
assert abs(spectrum[5] - satellite) < 2e-4
assert abs(polynomial[4] - centre) < 1e-14
assert abs(polynomial[5] - satellite) < 1e-14

offset, strength = transitions(1)
doublet = np.sort(offset[strength > 0.25])
assert len(doublet) == 2 and abs(doublet[1] - doublet[0] - A) < 1e-6
offset, strength = transitions(2)
central_two = offset[(strength > 0.125) & (np.abs(offset) < A / 4)]
second_order = np.max(np.abs(central_two))
assert len(central_two) == 2
assert abs(second_order / (A**2 / nu) - 1) < 0.01

# Sensitivity to abundance.
slope = 4 * q**2 * (1 - 4 * p)
step = 1e-5
numeric = (one_magnetic(p + step) - one_magnetic(p - step)) / (2 * step)
assert abs(slope - numeric) < 1e-7

# Isotope preference: stiff lattice site against a site with no restoring force.
kT = const.k * T_exchange / const.e
u28 = phonon_eV / kT
u29 = u28 * np.sqrt(28 / 29)


def quantum_ratio(u):
    return (u / 2) / np.sinh(u / 2)


def level_sum(u):
    return np.exp(-u * (np.arange(10000) + 0.5)).sum()


preference_mode = quantum_ratio(u29) / quantum_ratio(u28)
soft = 0.01                  # soft-site frequency relative to the stiff site
explicit = (level_sum(u29) / level_sum(u28)
            / (level_sum(soft * u29) / level_sum(soft * u28)))
assert abs(explicit - preference_mode) < 1e-6
preference = preference_mode**3
odds = p / q / preference
p_shifted = odds / (1 + odds)
P1_shifted = one_magnetic(p_shifted)

thermal = const.h * A * 1e6 / (const.k * T_measure)

print(f"silicon-29 abundance p: {100*p:.1f} %")
print(f"non-magnetic probability q: {q:.3f}")
print(f"q cubed: {q**3:.6f}")
print(f"one named site only, p q^3: {p*q**3:.6f}")
for k in range(5):
    print(f"fraction with {k} magnetic neighbours: {100*P[k]:.4f} %")
print(f"at least one magnetic neighbour: {100*(1-q**4):.2f} %")
print(f"mean number of magnetic neighbours 4p: {4*p:.3f}")
print(f"random crystal, carbon sites inspected: {side**3}")
print(f"random crystal, exactly one: {100*crystal_P1:.2f} %")
print(f"vacancy density: {vacancy_density:.2e} cm^-3")
print(f"density with exactly one: {vacancy_density*P1:.3e} cm^-3")
print(f"hyperfine coupling A: {A:.0f} MHz")
print(f"electron resonance frequency: {nu:.0f} MHz")
print(f"nuclear Zeeman frequency (rough): {nuclear_zeeman:.1f} MHz")
print(f"doublet separation, diagonalized: {doublet[1]-doublet[0]:.3f} MHz")
print(f"central line weight, formula: {100*centre:.3f} %")
print(f"central line weight, diagonalized: {100*spectrum[4]:.3f} %")
print(f"each first satellite, formula: {100*satellite:.3f} %")
print(f"lower satellite, diagonalized: {100*spectrum[3]:.3f} %")
print(f"upper satellite, diagonalized: {100*spectrum[5]:.3f} %")
print(f"satellite pair, formula: {200*satellite:.3f} %")
print(f"satellite pair / central line: {2*satellite/centre:.4f}")
print(f"second-order central shift, two nuclei: {second_order:.2f} MHz")
print(f"single magnetic neighbour axial: {100*axial_single:.2f} %")
print(f"single magnetic neighbour basal: {100*basal_single:.2f} %")
print(f"slope dP1/dp: {slope:.3f}")
print(f"P1 at p = 4.6 %: {100*one_magnetic(0.046):.2f} %")
print(f"P1 at p = 4.8 %: {100*one_magnetic(0.048):.2f} %")
print(f"carbon-13 abundance (rough): {100*c:.1f} %")
print(f"next-shell carbon sites: {len(c_shifts)}")
print(f"at least one next-shell carbon-13: {100*(1-no_carbon13):.1f} %")
print(f"one silicon-29 and no such carbon-13: {100*P1*no_carbon13:.2f} %")
print(f"same, random crystal: {100*crystal_clean:.2f} %")
print(f"lattice quantum (rough): {phonon_eV:.2f} eV")
print(f"isotope exchange temperature (rough): {T_exchange:.0f} K")
print(f"kT at exchange: {kT:.4f} eV")
print(f"limiting isotope odds factor: {preference:.5f}")
print(f"P1 change from isotope preference: {100*(P1_shifted-P1):.3f} points")
print(f"measurement temperature: {T_measure:.0f} K")
print(f"hA/kT at measurement: {thermal:.2e}")
print("OK")
```

Printed output:

```
silicon-29 abundance p: 4.7 %
non-magnetic probability q: 0.953
q cubed: 0.865523
one named site only, p q^3: 0.040680
fraction with 0 magnetic neighbours: 82.4844 %
fraction with 1 magnetic neighbours: 16.2718 %
fraction with 2 magnetic neighbours: 1.2037 %
fraction with 3 magnetic neighbours: 0.0396 %
fraction with 4 magnetic neighbours: 0.0005 %
at least one magnetic neighbour: 17.52 %
mean number of magnetic neighbours 4p: 0.188
random crystal, carbon sites inspected: 1000000
random crystal, exactly one: 16.26 %
vacancy density: 1.00e+15 cm^-3
density with exactly one: 1.627e+14 cm^-3
hyperfine coupling A: 140 MHz
electron resonance frequency: 9500 MHz
nuclear Zeeman frequency (rough): 2.9 MHz
doublet separation, diagonalized: 140.000 MHz
central line weight, formula: 83.086 %
central line weight, diagonalized: 83.086 %
each first satellite, formula: 8.151 %
lower satellite, diagonalized: 8.150 %
upper satellite, diagonalized: 8.150 %
satellite pair, formula: 16.302 %
satellite pair / central line: 0.1962
second-order central shift, two nuclei: 2.06 MHz
single magnetic neighbour axial: 4.07 %
single magnetic neighbour basal: 12.20 %
slope dP1/dp: 2.950
P1 at p = 4.6 %: 15.98 %
P1 at p = 4.8 %: 16.57 %
carbon-13 abundance (rough): 1.1 %
next-shell carbon sites: 12
at least one next-shell carbon-13: 12.4 %
one silicon-29 and no such carbon-13: 14.25 %
same, random crystal: 14.25 %
lattice quantum (rough): 0.10 eV
isotope exchange temperature (rough): 1500 K
kT at exchange: 0.1293 eV
limiting isotope odds factor: 1.00256
P1 change from isotope preference: -0.034 points
measurement temperature: 300 K
hA/kT at measurement: 2.24e-05
OK
```
